# Lattice matching does not by itself give a single-domain polar film

## A perfectly matched film with a boundary in it

Take a silicon-like crystal with a (001) surface and grow on it a III-V film of the zincblende structure with the same lattice constant $a$. There is no misfit at all. The surface has one defect, a straight step one atomic layer high, that is, of height $a/4$. On both terraces the first film layer consists of group V atoms, and after it layers of group III and group V alternate.

Number the atomic layers by an integer height $z$ in units of $a/4$. On the lower terrace, to the left, the film starts at $z=0$. On the upper terrace, to the right, it starts at $z=1$. Hence

- on the left, group V atoms occupy even $z$ and group III atoms odd $z$;
- on the right, group V atoms occupy odd $z$ and group III atoms even $z$.

The atomic sites continue from left to right without a gap or a shift, because the lattices match. The species do not. Every nearest-neighbour bond in this structure joins a layer $z$ to a layer $z\pm1$. A bond that crosses from left to right therefore starts on an even layer (V) and ends on an odd one (V), or starts on an odd layer (III) and ends on an even one (III). No crossing bond is a III-V bond. This surface of wrong bonds is an antiphase boundary.

Counting bonds atom by atom over eight surface cells of a vertical (110) boundary gives 8 III-III and 8 V-V bonds. If the step is two layers high, the right-hand film starts at $z=2$, group V sits on even layers on both sides, and the count is zero.

So a matched lattice constant does not guarantee a single domain. Nor does an odd step always produce a boundary: if the right-hand terrace starts with group III instead, group III sits on odd layers on both sides, and the count for the one-layer step is again zero. The general statement must contain both the step height and the first layer.

## The general statement

Use coordinates in units of $a/4$. The diamond structure has two face-centred sublattices. Sublattice A contains the points with three even coordinates whose sum is divisible by 4. Sublattice B is A shifted by $(1,1,1)$: its coordinates are odd and their sum is 3 modulo 4. A lies on even layers $z$, and B on odd layers.

Let $\sigma=+1$ if group V occupies A, and $\sigma=-1$ if group V occupies B. Let $c=+1$ if the first film layer on a terrace is group V, and $c=-1$ if it is group III. For a film that starts at height $z_0$,

$$\sigma=c\,(-1)^{z_0}.$$

Indeed, for even $z_0$ the first layer lies on A, so $\sigma=c$; for odd $z_0$ it lies on B, so $\sigma=-c$. Across a step of $n$ layers the starting heights are $z_0$ and $z_0+n$, and

$$\sigma_L\sigma_R=c_Lc_R(-1)^{2z_0+n}=c_Lc_R(-1)^n. \tag{1}$$

An antiphase boundary starts at the step when this product is $-1$. With the same first species on both terraces, odd steps create boundaries and even steps do not. With opposite first species the roles are exchanged: a two-layer step then gives 8 wrong bonds of each kind in eight cells. Explicit bond counts agree with (1) for $n=1$ to 4 and all four choices of $(c_L,c_R)$.

Equation (1) assumes that each terrace carries one ordered film. If the interface is intermixed, $c$ can still be defined by continuing the order of the film above down to the terrace. If one terrace carries nuclei with both values of $c$, boundaries arise without any step.

## Why matching cannot choose the domain

**Two variants.** A point operation of diamond, combined with a suitable translation, either keeps A and B or exchanges them. Zincblende retains the operations that keep them. Combining one exchanging operation with each keeping operation yields all the exchanging ones, so there are equally many of both kinds. An exhaustive search finds 48 operations for diamond and 24 for zincblende. The film therefore has $48/24=2$ variants, $\sigma=\pm1$.

**Strain does not separate them.** Inversion through the midpoint of a bond exchanges A and B, and so turns one variant into the other. A homogeneous strain sends a position $\mathbf r$ to $(1+\varepsilon)\mathbf r$. This linear map commutes with $\mathbf r\to-\mathbf r$, so the two strained variants are also inversion images of each other, including any internal displacement of their sublattices. Without an external field their bulk energies are equal:

$$E(+,\varepsilon)=E(-,\varepsilon). \tag{2}$$

This holds for every homogeneous strain, whether the misfit is zero or large. Better matching reduces the strain energy of both variants by the same amount.

Equation (2) was tested in the tight-binding model described below, with bond couplings that vary as the inverse square of the bond length and with the coupling $V_1$ between hybrids of one atom set to 1.3 eV on group III and 1.7 eV on group V. The strain had components $xx,yy,zz=0.010,0.012,-0.006$ and $xy,xz,yz=0.008,-0.003,0.005$. It changed the band energy by 0.29 eV per two-atom cell, while the two variants differed by $7\times10^{-15}$ eV, which is rounding error.

**Terraces at odd steps are rotated copies.** Could the substrate itself supply the right first layer? Consider first a pure translation $\mathbf t$ that joins two terraces. If it keeps the sublattices, it is a vector of A and its $z$ component is even. If it exchanged them, A$\,\to\,$B would require the sum of its components to be 3 modulo 4, while B$\,\to\,$A would require $3+\sum t_i$ to be divisible by 4, hence a sum of 1. Both cannot hold. No translation joins terraces an odd number of layers apart.

A fourfold screw operation does join them:

$$(x,y,z)\to(-y+1,\;x+1,\;z+1). \tag{3}$$

For a point of A the new coordinates are odd, and their sum is $(x+y+z)-2y+3$. Since $y$ is even, $2y$ is divisible by 4, so the sum is 3 modulo 4 and the image lies in B. For a point of B the new coordinates are even. Now $y$ is odd, $2y$ is 2 modulo 4, and the sum is $3-2+3=4$, which is 0 modulo 4. The image lies in A.

Operation (3) thus carries a wide terrace, with any film on it, to the next terrace one layer higher, rotated by 90°. The energy of a given first layer is the same on both. At equal temperature and chemical potentials, the first species that is favoured on one terrace is favoured on the other, so $c_L=c_R$. By (1), the symmetry of the substrate then leads to opposite domains at an odd step.

This argument has conditions. The terraces must be wide enough for step edges to be unimportant, and the surroundings must be unchanged by the 90° rotation. Isotropic misfit strain in the (001) plane satisfies this. Step edges along one direction, a stress along [110] or growth kinetics that depend on direction do not, and they can make $c$ alternate with the terrace.

## Which bonds a boundary contains

A group III atom brings $3/4$ electron to each of its four bonds and a group V atom $5/4$. A III-V bond has 2 electrons, a III-III bond $3/2$ and a V-V bond $5/2$. The charge balance of a boundary is therefore set by

$$\Delta=N_{\rm III\text{-}III}-N_{\rm V\text{-}V}.$$

Let group III occupy A on the left of a planar boundary and B on the right. A III-III bond then runs from A on the left to B on the right, and a V-V bond from B on the left to A on the right.

Move the cut to the right past one A atom, which has $m$ neighbours on its right and $4-m$ on its left. Before the move the atom is on the right and contributes $4-m$ V-V bonds. Afterwards it contributes $m$ III-III bonds. So $\Delta$ changes by $m+(4-m)=+4$. Passing a B atom changes it by $-4$, by the same count with the species exchanged.

The mean of $\Delta$ over all positions of the cut is zero. A bond $\mathbf d_i$ from A to B is cut at a fraction of positions proportional to $|\mathbf n\cdot\mathbf d_i|$, where $\mathbf n$ is the normal, and it counts with the sign of $\mathbf n\cdot\mathbf d_i$. The mean is thus proportional to $\mathbf n\cdot\sum_i\mathbf d_i$, and the four tetrahedral bond vectors sum to zero.

If the A and B planes coincide, the jumps cancel, $\Delta$ is constant, and it must equal its mean, zero. If they do not coincide, $\Delta$ alternates between two values that differ by 4 and average to zero with positive weights, so neither of them is zero.

For coprime indices $(hkl)$, the projections of A onto $(h,k,l)$ are spaced by 4 if all indices are odd and by 2 if they are mixed. The B planes are offset by $h+k+l$. The planes coincide when this offset is a multiple of the spacing, which happens when $h+k+l$ is even. Explicit counts per plane cell confirm the rule. The table, like the output below, takes group III on A to the left of the boundary, with the normal pointing to the right; exchanging the species exchanges the two numbers in each pair:

| Plane | Possible (III-III, V-V) |
|---|---|
| (110) | (1,1) |
| (112) | (2,2) |
| (001) | (2,0) or (0,2) |
| (111) | (1,0) or (0,3) |
| (113) | (3,0) or (1,2) |

The (110) and (112) boundaries are balanced. An ideal (111) boundary with one III-III bond per cell lacks half an electron in an area $\sqrt3a^2/4$, which for $a=5.43$ Å is $3.9\times10^{14}$ electrons per cm². This is a count for the ideal structure; exchanged atoms or other defects can reduce it.

## The energy cost at zero misfit

A simple model shows that the boundary costs energy even when the lattices match perfectly. Each atom has four $sp^3$ hybrids, with energy $+V_3$ on group III and $-V_3$ on group V. Two hybrids that point at each other along a bond are coupled by $-V_2$. For the moment all other couplings are neglected. The algebra is in atomic units; since each term is an energy, the formulas hold unchanged in eV.

A III-V bond has the matrix

$$\begin{pmatrix}V_3&-V_2\\-V_2&-V_3\end{pmatrix},$$

whose eigenvalues satisfy $E^2=V_3^2+V_2^2$. Two electrons in the lower level have energy $-2\sqrt{V_2^2+V_3^2}$.

The III-III bond has levels $V_3\mp V_2$ and the V-V bond $-V_3\mp V_2$. Together the two bonds hold $3/2+5/2=4$ electrons. If $V_2>V_3$, the V-V antibonding level $V_2-V_3$ lies above the III-III bonding level $V_3-V_2$. The electrons then fill both bonding levels: half an electron passes from the V-V bond to the III-III bond. The energy is

$$2(V_3-V_2)+2(-V_3-V_2)=-4V_2.$$

The two III-V bonds that this pair replaces have energy $-4\sqrt{V_2^2+V_3^2}$. The cost of the pair is the difference,

$$E_{\rm pair}=4\left(\sqrt{V_2^2+V_3^2}-V_2\right),\qquad V_2>V_3. \tag{4}$$

It vanishes at $V_3=0$, where the two species are alike and the boundary has no meaning. For $V_3\ll V_2$, expanding the root gives $E_{\rm pair}\approx2V_3^2/V_2$. The cost comes from the chemical difference between the sublattices, and misfit does not enter.

## Numbers for a film like GaP on silicon

**Boundary energy.** Take the round values $V_2=4$ eV and $V_3=2$ eV. Equation (4) gives

$$E_{\rm pair}=4(\sqrt{20}-4)=1.89\ \text{eV}.$$

Diagonalizing a periodic cell of eight (110) layers with two boundaries gives the same value in this limit.

Equation (4) omits the coupling $-V_1$ between hybrids of the same atom, which joins neighbouring bonds into bands. With $V_1=1.5$ eV the cell gives 0.95 eV per pair, half of the simple result. A cell of twelve layers, with a finer sampling of wave vectors, agrees to within 0.001 eV. Equation (4) thus gives the sign and the scale of the cost, but not its value.

Charge transfer was then included by adding $\tfrac12\sum_{ij}q_i\gamma_{ij}q_j$ to the energy, where $q_i$ is the net charge of atom $i$ and $\gamma_{ij}$ is the repulsion of Gaussian charge clouds with on-site value $U=8$ eV. The charges were iterated to self-consistency. A group III atom carries $0.42\,e$ in the bulk and $0.19\,e$ next to the boundary, and the pair energy stays at 0.95 eV. This insensitivity is particular to the value of $U$: at 8 eV the on-site repulsion and the attraction to oppositely charged neighbours nearly cancel, leaving about 0.2 eV per unit charge for the alternating pattern. With $U=10$ and 12 eV the pair energy falls to 0.82 and 0.70 eV.

One pair occupies an area $a^2/\sqrt2=20.85$ Å$^2$ of the (110) plane, so the boundary energy is

$$\frac{0.95\ \text{eV}}{20.85\ \text{Å}^2}=0.046\ \text{eV/Å}^2,$$

or about 0.7 J/m². The atoms were held at their ideal sites. Letting the wrong bonds approach their own lengths lowers the energy, although it strains the bonds around them. For a length error of 0.15 Å and a spring constant of 8 eV/Å$^2$, both rough, the gain is at most $2\times\tfrac12\times8\times0.15^2=0.18$ eV per pair, about a fifth of the computed cost.

**Levels in the gap.** In the bond picture the filled III-III level lies at $V_3-V_2=-2$ eV, above the filled III-V level at $-4.47$ eV. With $V_1$ included and without charge transfer, the highest filled level of the cell with boundaries lies 1.4 eV above that of the bulk, and the gap falls from 2.9 to 1.5 eV. A balanced boundary, neutral in the electron count, can thus still place states in the gap.

**Domain width.** For a miscut angle $\theta$, steps of $n$ layers are separated by terraces of width $n(a/4)/\tan\theta$. With single steps of 1.36 Å and $\theta=0.1°$ this is 78 nm. If the first species is the same everywhere, every step starts a boundary, and 78 nm is also the domain width.

At $\theta=4°$, with the miscut toward a $\langle110\rangle$ direction, which favours double steps on Si(001), double steps are 3.9 nm apart. They start no boundaries if the first species is the same on all terraces; on terraces this narrow, that is an assumption, since the symmetry argument above needs wide terraces. Suppose that a fraction $p$ of the steps, distributed at random, has remained single. The mean step height is $p+2(1-p)=2-p$ layers, and one step in $1/p$ starts a boundary. The mean boundary spacing is

$$s=\frac{(2-p)\,a/4}{p\,\tan\theta}. \tag{5}$$

For $p=0.05$ this gives 76 nm, and a random staircase of 400,000 steps gives the same to 1%. The surface with a miscut of 4° and 5% single steps therefore starts as many boundaries per unit length as the one with a miscut of 0.1° on which all steps are single. Equation (5) fixes only this mean, not the domain pattern. With random single steps the two domains cover equal areas, with a broad spread of widths. If the single steps instead come in close pairs, as when a double step splits, the mean spacing is the same but the minority domain forms strips about 1.9 nm wide that cover only about 1% of the surface. For $p=1$, (5) returns the single-step terrace width. For small $p$, $s$ is the double-step terrace width divided by $p$, so a spacing of 1 μm at 4° requires $p\approx3.9/1000$, or 0.4%.

Each step multiplies the domain sign by $-1$ with probability $p$ and by $+1$ otherwise, a mean factor of $1-2p$. Over $m$ independent steps the sign correlation is $(1-2p)^m$. For ten steps this is $0.9^{10}=0.35$, as the sampled staircase also shows.

## The model beside the real interface

The lattice constants of 5.43 and 5.45 Å, the growth temperature of 850 K and the miscuts are rough values in the regime of GaP on Si(001). The bond parameters are round, and the model gap of 2.9 eV is larger than the roughly 2.3 eV of real GaP, so the shifts of the levels are indicative. The misfit of 0.37%, and its change by about 0.08% between the growth temperature and room temperature, leave the parity in (1) unchanged. The misfit of 0.37% makes each film layer slightly taller than a substrate layer, by 0.009 Å at a single step, which is under 1% of the step height.

The spacings above also assume a uniform first layer. If each terrace starts from one nucleus in equilibrium between two choices that differ by an energy $g$, the odds of an error are $e^{-g/k_BT}$. An error rate of 1% requires $g=k_BT\ln99=0.34$ eV per nucleus at 850 K. Even this small rate matters. Neighbouring terraces then differ in $c$ with probability $2\times0.01\times0.99=0.020$. By (1), a boundary forms when either the step is odd or the first layers differ, but not both:

$$0.05\times0.98+0.95\times0.02=0.068.$$

With a mean terrace width of $1.95\times1.94=3.8$ nm, the boundary spacing falls from 76 to about 56 nm.

These spacings apply at the interface. Inclined boundaries can meet and close as the film thickens, so the surface may hold fewer of them. Double steps favour a single domain under two conditions: few odd steps remain, and the first layer is the same on all terraces. Close lattice matching replaces neither. The computed values are collected in the numerical output below.

## Computed values

```
Lattice constants, substrate and film: 5.43, 5.45 angstrom
Misfit: 0.37 percent
Point operations, diamond and zincblende: 48, 24
Number of film variants: 2
Translation heights modulo 4 layers: [0, 2]
Screw heights exchanging A and B: [1, 3]
Strained variants, energy difference: 7.1e-15 eV per cell
Band-energy change by that strain: 0.2874 eV per cell
Wrong bonds (III-III, V-V) in 8 boundary cells, group V first on both:
  step of 1 layers, height 1.357 angstrom: (8, 8)
  step of 2 layers, height 2.715 angstrom: (0, 0)
  step of 3 layers, height 4.072 angstrom: (8, 8)
  step of 4 layers, height 5.430 angstrom: (0, 0)
  1 layer, V first left and III first right: (0, 0)
  2 layers, V first left and III first right: (8, 8)
Possible (III-III, V-V) counts per plane cell:
  plane (1, 1, 0): [(1, 1)]
  plane (1, 1, 2): [(2, 2)]
  plane (0, 0, 1): [(0, 2), (2, 0)]
  plane (1, 1, 1): [(0, 3), (1, 0)]
  plane (1, 1, 3): [(1, 2), (3, 0)]
Sheet charge, (111) APB with one wrong bond: 3.92e+14 e/cm2
Model V2, V3, V1, U: 4.0, 2.0, 1.5, 8.0 eV
Wrong-bond pair, bond-orbital formula: 1.8885 eV
Wrong-bond pair, supercell with V1 = 0: 1.8885 eV
Wrong-bond pair with V1, 8 layers: 0.9494 eV
Wrong-bond pair with V1, 12 layers: 0.9489 eV
Wrong-bond pair with V1 and charges: 0.9504 eV
Area per pair on (110): 20.85 angstrom^2
APB energy, bond-orbital: 0.0906 eV/angstrom^2
APB energy with V1: 0.0455 eV/angstrom^2
APB energy with V1 and charges: 0.0456 eV/angstrom^2
  the same in SI: 0.73 J/m2
Gap with V1, bulk and APB cell: 2.94, 1.51 eV
Rise of highest filled level at APB, V1 only: 1.38 eV
Gap with charges, bulk and APB cell: 2.88, 1.52 eV
Charge of III atom in bulk: 0.423 e
Charge of III atom next to APB: 0.186 e
Terrace, miscut 0.1 deg, single steps: 77.8 nm
Terrace, miscut 4.0 deg, single steps: 1.94 nm
Terrace, miscut 4.0 deg, double steps: 3.88 nm
Fraction of single steps left: 0.05
APB spacing, formula and sample: 75.7, 76.4 nm
Sign correlation over 10 steps, formula and sample: 0.349, 0.354
Neglected height mismatch at single step: 0.0094 angstrom
Neglected thermal misfit, 850 K to 300 K: 0.083 percent
Neglected bond relaxation, rough size: 0.18 eV per pair
Preference per nucleus for 1 percent errors: 0.34 eV
```
